# Uniform Positive Oxide Charge and the Triangular-Barrier WKB Exponent

Under high field, electrons tunnel from the cathode of a gate stack through the triangular top of the insulator barrier. If the insulator has trapped positive charge, the barrier is no longer a triangle, and the tunnelling current changes. Even the direction of the change depends on what is held constant. Positive charge makes the field fall with distance from the cathode, which lengthens the barrier if the cathode field is fixed. If the voltage across the insulator is fixed instead, the same charge raises the cathode field. The main result below is for fixed cathode field; the fixed-voltage result follows from it.

## Model and sign conventions

The cathode surface is at $x=0$ and the insulator occupies $0<x<d$. An electron arrives with its energy a height $\phi>0$ below the insulator band edge at $x=0$. Here $\phi$ is an energy, $q>0$ is the elementary charge, and $\phi/q$ is a voltage.

The electric field that pulls electrons into the insulator points towards the cathode. Write its $x$ component as $E_x=-F(x)$, so that $F(x)$ is positive, and write $F=F(0)$ for the cathode field. The charge density $\rho$ is uniform and $\epsilon$ is the static permittivity. Gauss's law, $dE_x/dx=\rho/\epsilon$, then gives

$$\frac{dF(x)}{dx}=-\frac{\rho}{\epsilon},\qquad F(x)=F-\frac{\rho x}{\epsilon}.$$

The force on the electron along $+x$ is $qF(x)$, so its potential energy obeys $dV/dx=-qF(x)$. Measured from the electron's own energy, $V(0)=\phi$, and integration gives

$$V(x)=\phi-qFx+\frac{q\rho x^2}{2\epsilon}.\tag{1}$$

The last term is positive for $\rho>0$: at fixed $F$ the charge raises the barrier everywhere beyond the cathode. The value of $V(x)$ depends on $F$ and on the charge between the cathode and $x$, but not on charge further away. At fixed cathode field, charge beyond the exit point therefore does not affect the exponent.

The tunnelling mass $m$ is taken as constant, the image force is left out, and the charge is smooth in the plane of the film. The exit point must lie inside the insulator.

## Scaling the barrier

Without charge, the electron leaves the barrier at $x_0=\phi/(qF)$. With $u=x/x_0$, the second term of (1) is $-\phi u$ and the third is $q\rho x_0^2u^2/(2\epsilon)$. Dividing by $\phi$,

$$\frac{V}{\phi}=1-u+\frac{s}{2}u^2,\qquad
s=\frac{q\rho x_0^2}{\epsilon\phi}=\frac{\rho\phi}{\epsilon qF^2}=\frac{\rho x_0}{\epsilon F}.\tag{2}$$

The last form gives the meaning of $s$: it is the drop in field over the uncharged tunnelling distance, divided by the cathode field. Weak charge means $s\ll1$.

The exit is the smaller positive root of $1-u+su^2/2=0$,

$$u_*=\frac{1-\sqrt{1-2s}}{s}=1+\frac{s}{2}+O(s^2).$$

It is real for $s\le1/2$. For larger $s$ the field reverses before the barrier has come down to the electron's energy, and this model has no exit. The exit lies inside the film if $u_*x_0\le d$. For $\rho>0$ the parabola later rises again and returns to the electron's energy at $x=(1+\sqrt{1-2s})\,x_0/s$. The film must be thinner than this, or the electron meets a second barrier that the exponent below does not include.

The WKB transmission varies as $T\sim e^{-B}$, where

$$B=\frac{2}{\hbar}\int_0^{u_*x_0}\sqrt{2mV(x)}\,dx
=\frac{2x_0\sqrt{2m\phi}}{\hbar}\,I(s),\qquad
I(s)=\int_0^{u_*}\sqrt{1-u+\tfrac{s}{2}u^2}\;du.\tag{3}$$

At $s=0$, $I(0)=\int_0^1\sqrt{1-u}\,du=2/3$. With $x_0=\phi/(qF)$ this gives the exponent of the triangle,

$$B_0=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}.$$

The prefactor in (3) contains no charge, so $B/B_0=I(s)/I(0)$ at fixed $F$, $\phi$ and $m$.

## The first-order result

Differentiate $I(s)$. The upper limit moves with $s$, but its contribution is the integrand at $u_*$ times $du_*/ds$, and the integrand vanishes there. What remains is the derivative of the square root:

$$\frac{dI}{ds}=\int_0^{u_*}\frac{u^2}{4\sqrt{1-u+su^2/2}}\,du.$$

At $s=0$ the inverse square root diverges at $u=1$, but its integral is finite. Put $w=1-u$:

$$\int_0^1\frac{u^2}{\sqrt{1-u}}\,du
=\int_0^1\left(w^{-1/2}-2w^{1/2}+w^{3/2}\right)dw
=2-\frac43+\frac25=\frac{16}{15}.$$

Hence $I(s)=2/3+4s/15+O(s^2)$. Division by $2/3$ gives

$$\boxed{\frac{B-B_0}{B_0}=\frac{2s}{5}+O(s^2)=\frac{2\rho\phi}{5\epsilon qF^2}+O(s^2)}\tag{4}$$

The factor $u^2/\sqrt{1-u}$ shows where the charge acts. The added energy grows as the square of the distance, and a given added energy counts most where the barrier is low, so the outer part of the barrier dominates.

The absolute increase is

$$\Delta B=\frac{2s}{5}B_0=\frac{8\sqrt{2m}\,\rho\,\phi^{5/2}}{15\,\hbar\,\epsilon\,q^2F^3}.\tag{5}$$

It is $\Delta B$, not the fraction $2s/5$, that sets the change in transmission, through the factor $e^{-\Delta B}$. Since $B_0$ is large, a change of one percent in the exponent can be a substantial change in current. The integral leading to (4) holds for either sign of $\rho$, so weak negative charge lowers the exponent at fixed cathode field.

## Closed form and size of the error

The divergence at the exit prevents a plain expansion of the integrand to higher order: the next term would contain $(1-u)^{-3/2}$, which cannot be integrated up to $u=1$. The whole integral can be done instead. For $0<s<1/2$ put $w=1/s-u$ and complete the square:

$$1-u+\frac{s}{2}u^2=\frac{s}{2}\left(w^2-w_0^2\right),\qquad w_0^2=\frac{1-2s}{s^2}.$$

The limit $u=0$ becomes $w=1/s$, the exit becomes $w=w_0$, and $du=-dw$. Therefore

$$I=\sqrt{\frac{s}{2}}\int_{w_0}^{1/s}\!\sqrt{w^2-w_0^2}\,dw
=\sqrt{\frac{s}{2}}\;\frac12\left[w\sqrt{w^2-w_0^2}-w_0^2\,\mathrm{arcosh}\frac{w}{w_0}\right]_{w_0}^{1/s}.$$

The bracket vanishes at $w_0$. At the upper limit $\sqrt{w^2-w_0^2}=\sqrt{2/s}$, so the first term contributes $1/(2s)$. In the second term set $t=2s$. If $\cosh y=1/\sqrt{1-t}$, then $\tanh^2y=1-1/\cosh^2y=t$, and so $y=\mathrm{artanh}\sqrt t$. Its coefficient is $\sqrt{s/2}\,(1-2s)/(2s^2)=(1-t)/(t\sqrt t)$. Together,

$$I=\frac1t\left[1-(1-t)\frac{\mathrm{artanh}\sqrt t}{\sqrt t}\right],\qquad t=2s.\tag{6}$$

Now use $\mathrm{artanh}\sqrt t/\sqrt t=\sum_{n\ge0}t^n/(2n+1)$. Multiplying by $1-t$ leaves the coefficient $1/(2n+1)-1/(2n-1)=-2/[(2n-1)(2n+1)]$ for each $n\ge1$. Inserting this in (6), shifting $n$ by one and multiplying by $3/2$ gives

$$\frac{B}{B_0}=\sum_{n=0}^{\infty}\frac{3(2s)^n}{(2n+1)(2n+3)}
=1+\frac{2s}{5}+\frac{12s^2}{35}+\dots\tag{7}$$

This confirms the coefficient $2/5$ without expanding the integrand. For positive charge every term is positive, so (4) underestimates the increase. The shortfall, relative to the first-order increase, is about $(12s^2/35)/(2s/5)=6s/7$. Direct quadrature of the scaled integral at $s=10^{-5}$ gives 0.4000 and 0.3429 for the two coefficients, in agreement with $2/5$ and $12/35$. For larger $s$, quadrature gives the following increases of $B$ relative to $B_0$:

| $s$ | First order | Full integral |
|---|---|---|
| 0.02 | 0.80 % | 0.81 % |
| 0.10 | 4.0 % | 4.4 % |
| 0.20 | 8.0 % | 9.8 % |
| 0.40 | 16 % | 27 % |

As $s\to1/2$, (6) gives $I\to1$ and hence $B/B_0\to3/2$, an increase of 50 % where first order gives 20 %. The field at the exit is $F(1-su_*)=F\sqrt{1-2s}$, which goes to zero in this limit. The two turning points of the parabola then merge, and the simple factor $e^{-B}$ is no longer reliable.

For numerical work at small $s$, the series (7) is preferable to (6), because (6) subtracts two nearly equal numbers and divides by a small one. Using (4) to find the current requires more than $s\ll1$: the error it leaves in the exponent, about $12s^2B_0/35$, must be small compared with one.

## Fixed insulator voltage

Let $V_{\rm ox}$ be the voltage across the insulator and $F_m=V_{\rm ox}/d$ the mean field. Integrating $F(x)$ from 0 to $d$,

$$V_{\rm ox}=Fd-\frac{\rho d^2}{2\epsilon},\qquad F=F_m+\frac{\rho d}{2\epsilon}.$$

Two first-order changes now compete. Since $B_0\propto1/F$, the higher cathode field changes the exponent by the fraction $-\rho d/(2\epsilon F_m)$. The curvature adds $2s/5=2\rho x_0/(5\epsilon F_m)$, with $x_0=\phi/(qF_m)$. The sum is

$$\left(\frac{\Delta B}{B_0}\right)_{V_{\rm ox}}=-\frac{\rho}{\epsilon F_m}\left(\frac d2-\frac{2x_0}{5}\right),\tag{8}$$

where $B_0$ is evaluated at $F_m$. An exit inside the uncharged insulator requires $d\ge x_0$, so the bracket is at least $x_0/10$ and the exponent falls. The sign does not depend on the expansion. Inserting the new cathode field in (1) gives

$$V(x)=\phi-qF_mx-\frac{q\rho}{2\epsilon}\,x(d-x),$$

which is below the uncharged barrier at every interior point.

An implementation must therefore know which field it has been given. If the input is $V_{\rm ox}/d$, then (4) alone gives the wrong sign. The appropriate first-order formula is (8), which requires $\rho d/(2\epsilon F_m)\ll1$ as well as $s\ll1$. In a thick film the first condition can fail even when the second holds, and the exponent should then be integrated with the full barrier. A fixed gate voltage is a further case, because the voltage dropped in the electrodes may also change.

## Worked example: silicon dioxide on silicon

Take a 10 nm SiO$_2$ film on a silicon cathode, with $F=8$ MV/cm. The material parameters are rough typical values: $\phi=3.1$ eV, $m=0.42$ electron masses and relative permittivity 3.9. The film holds $10^{18}$ trapped holes per cm$^3$, each with charge $+q$, so $\rho=0.160$ C/cm$^3$ and $\rho/\epsilon=0.0464$ MV/cm per nm.

The field corresponds to 0.8 V per nm, so $x_0=3.1/0.8=3.875$ nm. From the last form in (2),

$$s=\frac{0.0464\times3.875}{8}=0.0225.$$

The charge raises the barrier at $x_0$ by $s\phi/2=0.035$ eV and moves the exit to 3.92 nm, well inside the film. The uncharged exponent is $B_0=30.2$. Equation (4) gives an increase of $0.4\times0.0225=0.90$ %, or $\Delta B=0.272$. The full WKB integral gives 0.92 %, or 0.277, and a transmission factor $e^{-0.277}=0.76$. A change below one percent in the exponent thus removes about 24 % of the transmission.

A direct solution of the wave equation tests whether the exponent describes this change. With the same mass in the cathode, a kinetic energy there of 1.0 eV and an outgoing wave at the far side of the film, the logarithm of the transmission falls by 0.277 when the charge is added, in agreement with the WKB value. This boundary condition excludes reflection at the anode. With an abrupt anode interface and fully coherent motion through the film, interference shifts the result by about $\pm0.45$ as the thickness varies by a few tenths of a nanometre, which is as large as the effect itself; scattering in the oxide conduction band damps this oscillation.

In this comparison the cathode field stays at 8 MV/cm while the voltage across the film falls from 8.00 to 7.77 V. If the voltage is held at 8.00 V instead, the cathode field rises to 8.23 MV/cm. Equation (8) gives

$$-\frac{0.0464}{8}\left(5-0.4\times3.875\right)=-2.0\ \%.$$

The full integral also gives $-2.0$ %. The exponent falls by 0.60 and the transmission rises by a factor of 1.8. The same charge in the same film thus reduces transmission in one comparison and increases it in the other.

## Corrections for a real film

The following estimates change one assumption at a time, at fixed cathode field. The charge-induced increase to compare with is 0.277.

- **Image force.** For an ideal metal cathode and an optical relative permittivity of 2.1, $B_0$ falls to 27.6, but the increase due to charge is still 0.269.
- **Subband energy.** Electrons in the silicon surface well start above the band edge. For the lowest subband on a (100) surface, with mass 0.92 normal to the surface, the unscreened surface field gives a high estimate of 0.34 eV for this energy. The valleys with normal mass 0.19 lie higher, are partly filled at this field and can carry a comparable share of the current, so 0.34 eV is not a bound for all tunnelling electrons or for other orientations. Lowering $\phi$ by that amount gives $B_0=25.4$ and an increase of 0.208. The reduction by a quarter follows the $\phi^{5/2}$ dependence in (5).
- **Two-band dispersion.** Replacing $V$ under the square root by $V(1-V/E_g)$, with a rough gap $E_g=9$ eV and the same mass, gives $B_0=26.9$ and an increase of 0.255.

Each of the three corrections changes $e^{-B_0}$ by more than a factor of ten, but changes the charge-induced increase by only about a quarter or less.

The supply of electrons also enters the current. For a metal-like cathode, let $c=\partial B/\partial\phi$ at fixed field. Electrons an energy $E$ below the Fermi level are suppressed by $e^{-cE}$, and the number available for a given motion along $x$ is proportional to $E$ at zero temperature. The current then carries the factor $\int_0^\infty E\,e^{-cE}dE=1/c^2$. The charge increases $c$ slightly and multiplies this factor by 0.970. At temperature $\Theta$, averaging over the Fermi distribution multiplies the current by $\pi ck_B\Theta/\sin(\pi ck_B\Theta)$, provided $ck_B\Theta<1$. At 300 K this is 1.28 without charge and 1.29 with it. The current ratio becomes $0.758\times0.970\times1.29/1.28=0.74$, instead of 0.76. This supply model is an alternative to the subband picture, so the two corrections should not be added.

The charge has also been taken as uniform in depth. Charge concentrated near one interface needs its own profile in Gauss's law, and the coefficient $2/5$ then no longer applies. Lateral smoothness is a separate assumption, and it fails here. The density corresponds to one trapped hole per cube of side 10 nm, and this side is more than twice the tunnelling distance. Consider one hole 1.94 nm deep and 2.0 nm to the side of a tunnelling path, together with its image in a conducting cathode. Added to the uncharged barrier, it changes the exponent on that path by $-1.16$, a local increase in transmission by a factor of 3.2. This is opposite in sign to the smooth-charge result and about four times as large. The two results hold different things constant: here the background field stays at 8 MV/cm, and the hole with its image raises the cathode field near it. About 5 % of the area lies within 2.0 nm of a hole in the tunnelling region. If all of that area had the factor 3.2, the mean transmission would gain about $0.05\times2.2=11$ %. The factor is smaller for holes close to the cathode (1.2 at a depth of 0.3 nm) but rises steeply for paths closer to a hole, so this simple estimate understates the gain, although an exponent taken along a straight path is itself unreliable very near a hole. Because the cathode field is not held fixed here, this gain is not a correction to add to the predicted loss of 24 %. Of the local gain 2.2, the part 1.16 is linear in the hole potential and is already contained in a laterally averaged charge at the same background field. The remainder, about 1.0, comes from the discreteness of the charge and grows quickly closer to a hole, so lateral variations cannot be neglected.

A higher density does not remove this difficulty here. For singly charged traps of density $N$, (2) with $\rho=qN$ gives

$$Nx_0^3=s\,\frac{\epsilon Fx_0^2}{q}\approx2.6\,s$$

for these parameters. Weak charge therefore means fewer than about one trap in a volume $x_0^3$. The 24 % loss is the response to laterally averaged charge at a fixed cathode field, and should not be taken as a prediction of the measured current through this film.

The thickness is close to that of tunnel oxides in floating-gate memories. The field is about 0.8 of a rough breakdown field of 10 MV/cm, so this is a stress or programming condition, in which trapped charge can change with time. In a high-k stack with an interfacial SiO$_2$ layer about 1 nm thick, the exit would not lie inside that layer at this field. Equation (4) then does not apply, and the exponent must be integrated through each layer with its own permittivity, band edge, mass and charge. The numerical output below lists the values for the 10 nm film.

## Calculated quantities

```
Barrier energy: 3.10 eV
Tunnelling mass: 0.42 electron masses
Static relative permittivity: 3.9
Cathode field: 8.00 MV/cm
Oxide thickness: 10.0 nm
Trapped-hole density: 1.0e+18 cm^-3
Charge density: 0.1602 C/cm^3
Field drop per length, rho/eps: 0.04640 MV/cm per nm
Strength s: 0.02247
Exit distance, no charge: 3.875 nm
Exit distance, with charge: 3.920 nm
Barrier rise at the bare exit: 0.0348 eV
Field at anode: 7.536 MV/cm
Oxide voltage at fixed cathode field: 7.768 V
Exponent B0: 30.203
First-order fraction 2s/5: 0.8990 %
Full WKB fraction: 0.9167 %
First-order exponent increase: 0.2715
Full WKB exponent increase: 0.2769
Transmission factor exp(-increase): 0.7581
Cathode kinetic energy in wave test: 1.0 eV
Wave-equation log transmission loss: 0.2767
Numerical first coefficient: 0.400003
Numerical second coefficient: 0.342861
s=0.02: first order 0.800 %, full 0.814 %
s=0.10: first order 4.000 %, full 4.387 %
s=0.20: first order 8.000 %, full 9.784 %
s=0.40: first order 16.000 %, full 26.974 %
Fixed voltage: 8.00 V
Fixed voltage, cathode field: 8.232 MV/cm
Fixed voltage, first-order fraction: -2.001 %
Fixed voltage, full fraction: -1.978 %
Fixed voltage, exponent change: -0.5973
Fixed voltage, transmission factor: 1.817
Optical relative permittivity: 2.1
Image force: B0 27.603, charge increase 0.2694
Silicon: permittivity 11.7, mass 0.92
Subband energy, high estimate: 0.335 eV
Subband: B0 25.440, charge increase 0.2076
Oxide gap for two-band dispersion: 9.0 eV
Two-band: B0 26.859, charge increase 0.2554
Supply prefactor ratio, charged/bare: 0.9699
Temperature: 300 K
Thermal factor, bare: 1.2801
Thermal factor, charged: 1.2905
Rough breakdown field: 10 MV/cm
Cathode field / breakdown field: 0.80
Mean spacing of trapped holes: 10.00 nm
Single hole: depth 1.94 nm, lateral distance 2.0 nm
Single hole, local exponent change: -1.158
Single hole, local transmission factor: 3.18
Area share within that lateral distance: 4.87 %
```
